# Why a fixed interface dipole shifts but does not tilt 1/C² plots: a program that tests the result

```python
"""
Result under test: for a uniformly doped n-type Schottky diode in depletion,
  1/C^2 = 2/(q eps N) * (Vb + Delta - Vt + q eps N/(2 Ci^2) - V),
so a fixed interface dipole step Delta moves the voltage intercept, not the slope.
  C: capacitance per area      V: metal voltage relative to semiconductor bulk
  N: donor density             Vb: zero-bias potential difference without dipole
  Vt: kT/q                     Ci: capacitance per area of the interface layer
  Delta: potential step of two fixed, opposite charge sheets inside that layer
The reference side solves the nonlinear Poisson equation with explicit sheets.
Internal units: cm, V, C, F. Material parameters are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded

q = const.e
eps0 = const.epsilon_0 / 100.0            # F/cm
T = 300.0
Vt = const.k * T / q
eps = 11.7 * eps0
eps_layer = 3.0 * eps0
N = 1.0e16
Nc, Nv, gap = 2.8e19, 2.7e19, 1.12
barrier0 = 0.65
thickness = 0.4e-7
sheet_density = 1.25e13                   # elementary charges per cm^2
NM = 1.0e-7                               # one nanometre in cm

xi = Vt * np.log(Nc / N)
Vb = barrier0 - xi
sigma = q * sheet_density
separation = thickness / 2
Delta = sigma * separation / eps_layer
Ci = eps_layer / thickness
LAYER_CELLS = 8
x_semi = np.arange(0, 1501) * NM


def uniform(x):
    return N * np.ones_like(x)


def graded(x):
    return N * (1 + x / (500 * NM))


def solve_poisson(V, sheet, t=thickness, doping=uniform, edge_charge=0.0,
                  state_cap=0.0, state_ref=0.0):
    """Return metal charge, interface potential and electron charge per node.

    Sheets +sheet and -sheet sit at t/4 and 3t/4 from the metal. Interface
    states add state_cap*(band bending - state_ref) at the semiconductor edge.
    """
    x = np.concatenate((np.linspace(-t, 0, LAYER_CELLS + 1)[:-1], x_semi))
    h = np.diff(x)
    s = LAYER_CELLS
    coupling = np.where(np.arange(h.size) < s, eps_layer, eps) / h
    volume = np.zeros(x.size)
    volume[s:-1] += h[s:] / 2
    volume[s + 1:] += h[s:] / 2
    donors = np.zeros(x.size)
    donors[s:] = doping(x_semi)
    n_bulk = donors[-1]
    fixed = q * volume * donors
    fixed[2] += sheet
    fixed[6] -= sheet
    fixed[s] += edge_charge
    phi = np.zeros(x.size)
    phi[0] = V - Vb
    converged = False
    for _ in range(200):
        electrons = q * volume * n_bulk * np.exp(phi / Vt)
        charge = fixed - electrons
        charge[s] += state_cap * (-phi[s] - state_ref)
        flux = coupling * np.diff(phi)
        residual = flux[1:] - flux[:-1] + charge[1:-1]
        diagonal = -(coupling[1:] + coupling[:-1]) - electrons[1:-1] / Vt
        diagonal[s - 1] -= state_cap
        bands = np.zeros((3, diagonal.size))
        bands[0, 1:] = coupling[1:-1]
        bands[1] = diagonal
        bands[2, :-1] = coupling[1:-1]
        step = solve_banded((1, 1), bands, -residual)
        phi[1:-1] += step
        if np.max(np.abs(step)) < 1e-9:
            converged = True
            break
    assert converged, "Poisson iteration did not converge"
    electrons = q * volume * n_bulk * np.exp(phi / Vt)
    return coupling[0] * (phi[0] - phi[1]), phi[s], electrons[s:]


def capacitance(V, sheet, dv=1e-3, **options):
    """Differentiate the metal charge with respect to the applied voltage."""
    upper = solve_poisson(V + dv, sheet, **options)[0]
    lower = solve_poisson(V - dv, sheet, **options)[0]
    return (upper - lower) / (2 * dv)


def fit_line(V, inverse_square):
    slope, offset = np.polyfit(V, inverse_square, 1)
    return slope, -offset / slope


bias = np.linspace(-4, 0, 9)
y_without = np.array([capacitance(v, 0.0) for v in bias])**-2
y_with = np.array([capacitance(v, sigma) for v in bias])**-2
slope_without, V0_without = fit_line(bias, y_without)
slope_with, V0_with = fit_line(bias, y_with)
slope_formula = -2 / (q * eps * N)
layer_term = q * eps * N / (2 * Ci**2)
V0_formula = Vb + Delta - Vt + layer_term

# The full line, its slope, its intercept and the shift
assert np.allclose(y_with, slope_formula * (bias - V0_formula), rtol=1e-4)
assert abs(slope_with / slope_without - 1) < 1e-4
assert abs(slope_with / slope_formula - 1) < 1e-4
assert abs(V0_with - V0_formula) < 1e-4
assert abs(V0_with - V0_without - Delta) < 1e-4

# Rigid shift for graded doping, whose local slope at fixed voltage does change
for v in (-2.0, -0.5):
    shifted = capacitance(v + Delta, sigma, doping=graded)
    original = capacitance(v, 0.0, doping=graded)
    assert abs(shifted / original - 1) < 1e-5


def local_slope(v, sheet):
    right = capacitance(v + 0.05, sheet, doping=graded)**-2
    left = capacitance(v - 0.05, sheet, doping=graded)**-2
    return (right - left) / 0.1


graded_change = local_slope(-0.5, sigma) / local_slope(-0.5, 0.0) - 1
assert abs(graded_change) > 0.01

# Mean position of the charge added by a small voltage change
e_up = solve_poisson(-1 + 1e-3, sigma)[2]
e_down = solve_poisson(-1 - 1e-3, sigma)[2]
added = e_up - e_down
centroid = np.sum(added * x_semi) / np.sum(added)
C_at_1 = capacitance(-1.0, sigma)
distance_from_C = eps * (1 / C_at_1 - 1 / Ci)
assert abs(centroid / distance_from_C - 1) < 1e-4

# A thick fixed layer with the same dipole step: slope kept, intercept moved.
# Holes are left out, so the straight line to -4 V stands for a sweep too fast
# for an inversion layer to form. In steady state the insulator keeps holes from
# draining into the metal, and 1/C^2 flattens beyond about -0.5 V.
thick = 20 * NM
sheet_thick = sigma * thickness / thick
y_thick = np.array([capacitance(v, sheet_thick, t=thick) for v in bias])**-2
slope_thick, V0_thick = fit_line(bias, y_thick)
thick_term = q * eps * N / (2 * (eps_layer / thick)**2)
assert abs(slope_thick / slope_formula - 1) < 3e-4
assert abs(V0_thick - (Vb + Delta - Vt + thick_term)) < 3e-4

# Idealised states that follow the semiconductor Fermi level in dc but are frozen
# in ac. This needs a layer that isolates them from the metal: behind 0.4 nm they
# would exchange electrons with the metal by tunnelling and leave the slope almost
# unchanged. Holes are left out too, although the band bending passes the
# inversion threshold of about 0.71 V; they would change the fitted numbers.
state_density = 1.0e13                    # per cm^2 per eV
state_cap = q * state_density             # F/cm^2
state_ref = Vb + Delta
state_bias = np.linspace(-0.25, 0, 6)
y_states, bendings = [], []
for v in state_bias:
    phi_s = solve_poisson(v, sigma, state_cap=state_cap, state_ref=state_ref)[1]
    frozen = state_cap * (-phi_s - state_ref)
    y_states.append(capacitance(v, sigma, edge_charge=frozen)**-2)
    bendings.append(-phi_s)
slope_states, V0_states = fit_line(state_bias, np.array(y_states))
state_factor = 1 / (1 + state_cap / Ci)
# The thin-layer factor omits terms of order (depletion capacitance)/Ci < 1 %
assert abs(slope_states / slope_formula / state_factor - 1) < 5e-3
assert max(bendings) + xi < gap           # Fermi level stays inside the gap
N_apparent = -2 / (q * eps * slope_states)

# Sizes of neglected effects
barrier_with = V0_with + Vt + xi
barrier_without = V0_without + Vt + xi
holes = Nv * np.exp(-(gap - barrier_with) / Vt)
field_max = -solve_poisson(-4.0, sigma)[0] / eps
field_zero = -solve_poisson(0.0, 0.0)[0] / eps
breakdown_rough = 4.0e5                   # V/cm
E00 = const.hbar / 2 * np.sqrt(N * 1e6 / (0.26 * const.m_e * eps * 100))
image = np.sqrt(q * field_zero / (4 * np.pi * eps))
degeneracy = Vt * N / (2**1.5 * Nc)
neutral_ratio = 2 * np.exp((0.045 - xi) / Vt)
neutral_donors = neutral_ratio / (1 + neutral_ratio)
J0 = 110 * T**2 * np.exp(-(barrier0 - image) / Vt)
leak_ratio = (J0 / Vt) / (2 * np.pi * 1e6 * capacitance(0.0, 0.0))


def intercept_at(temperature):
    vt = const.k * temperature / q
    nc = Nc * (temperature / T)**1.5
    return barrier0 + Delta - vt * np.log(nc / N) - vt


warming = intercept_at(T + 10) - intercept_at(T)
patch = 0.05
C_patchy = sum(0.5 * (slope_formula * (bias - V0_formula - d))**-0.5
               for d in (-patch, patch))
slope_patchy, V0_patchy = fit_line(bias, C_patchy**-2)
assert holes < 0.1 * N and field_max < breakdown_rough and E00 < 0.1 * Vt

U = 1e-12                                 # cm^4/F^2 to cm^4/uF^2
print(f"Temperature: {T:.0f} K; thermal voltage: {Vt*1e3:.2f} mV")
print(f"Donor density: {N:.2e} cm^-3")
print(f"Relative permittivity, silicon: {eps/eps0:.1f}; layer: {eps_layer/eps0:.1f}")
print(f"Conduction-band density of states: {Nc:.2e} cm^-3")
print(f"Band edge above Fermi level in bulk, xi: {xi:.4f} V")
print(f"Barrier without dipole (input): {barrier0:.2f} eV")
print(f"Vb without dipole: {Vb:.4f} V")
print(f"Layer thickness: {thickness/NM:.2f} nm; sheet separation: {separation/NM:.2f} nm")
print(f"Sheet density: {sheet_density:.2e} cm^-2; sigma: {sigma*1e6:.3f} uC/cm2")
print(f"Dipole step Delta: {Delta:.4f} V")
print(f"Layer capacitance Ci: {Ci*1e6:.3f} uF/cm2")
print("V (V); 1/C^2 without, with dipole, difference (cm^4/uF^2):")
for i in (0, 2, 4, 6, 8):
    a, b = y_without[i] * U, y_with[i] * U
    print(f"  {bias[i]:5.1f}  {a:9.2f}  {b:9.2f}  {b-a:8.2f}")
print(f"Slope from formula: {slope_formula*U:.2f} cm^4/uF^2/V")
print(f"Slope fitted without dipole: {slope_without*U:.2f} cm^4/uF^2/V")
print(f"Slope fitted with dipole: {slope_with*U:.2f} cm^4/uF^2/V")
print(f"Intercept fitted without dipole: {V0_without:.4f} V")
print(f"Intercept fitted with dipole: {V0_with:.4f} V; formula: {V0_formula:.4f} V")
print(f"Intercept shift fitted: {V0_with-V0_without:.4f} V")
print(f"Barrier read from plot, without: {barrier_without:.4f} eV")
print(f"Barrier read from plot, with: {barrier_with:.4f} eV")
print(f"Layer-thickness term in intercept: {layer_term*1e3:.4f} mV")
print(f"C with dipole at -1 V: {C_at_1*1e9:.3f} nF/cm2")
print(f"Mean depth of added charge at -1 V: {centroid/NM:.2f} nm")
print(f"Depth from capacitance at -1 V: {distance_from_C/NM:.2f} nm")
print(f"Thick layer: {thick/NM:.0f} nm; slope: {slope_thick*U:.2f} cm^4/uF^2/V")
print(f"Thick layer: intercept {V0_thick:.4f} V; thickness term {thick_term*1e3:.2f} mV")
print(f"Graded doping, local slope change at -0.5 V: {graded_change*100:.2f} %")
print(f"Interface-state density: {state_density:.1e} cm^-2 eV^-1")
print(f"State capacitance Cs: {state_cap*1e6:.3f} uF/cm2")
print(f"Slope ratio with states, fitted: {slope_states/slope_formula:.4f}")
print(f"Slope ratio with states, thin-layer formula: {state_factor:.4f}")
print(f"Apparent donor density with states: {N_apparent:.3e} cm^-3")
print(f"Intercept with states: {V0_states:.4f} V")
print(f"Surface hole density with dipole: {holes:.2e} cm^-3")
print(f"Largest field in silicon at -4 V: {field_max/1e6:.3f} MV/cm")
print(f"Breakdown field (rough input): {breakdown_rough/1e6:.1f} MV/cm")
print(f"Tunnelling energy E00: {E00*1e3:.2f} meV")
print(f"Image-force lowering at 0 V, no dipole: {image*1e3:.1f} meV")
print(f"Degeneracy correction to xi: {degeneracy*1e6:.1f} uV")
print(f"Neutral donors in bulk (45 meV level): {neutral_donors*100:.2f} %")
print(f"Leakage/capacitive current, 1 MHz, 0 V, no dipole: {leak_ratio:.3f} (ratio)")
print(f"Intercept change for 10 K warming: {warming*1e3:.2f} mV")
print(f"Patchy dipole, half area +{patch*1e3:.0f} mV, half -{patch*1e3:.0f} mV:")
print(f"  slope change {100*(slope_patchy/slope_formula-1):.3f} %, "
      f"intercept change {(V0_patchy-V0_formula)*1e3:.2f} mV")
print("OK")
```

Running it gives:

```
Temperature: 300 K; thermal voltage: 25.85 mV
Donor density: 1.00e+16 cm^-3
Relative permittivity, silicon: 11.7; layer: 3.0
Conduction-band density of states: 2.80e+19 cm^-3
Band edge above Fermi level in bulk, xi: 0.2052 V
Barrier without dipole (input): 0.65 eV
Vb without dipole: 0.4448 V
Layer thickness: 0.40 nm; sheet separation: 0.20 nm
Sheet density: 1.25e+13 cm^-2; sigma: 2.003 uC/cm2
Dipole step Delta: 0.1508 V
Layer capacitance Ci: 6.641 uF/cm2
V (V); 1/C^2 without, with dipole, difference (cm^4/uF^2):
   -4.0    5324.83    5506.54    181.70
   -3.0    4119.84    4301.54    181.70
   -2.0    2914.85    3096.55    181.70
   -1.0    1709.85    1891.56    181.70
    0.0     504.86     686.56    181.70
Slope from formula: -1204.99 cm^4/uF^2/V
Slope fitted without dipole: -1204.99 cm^4/uF^2/V
Slope fitted with dipole: -1204.99 cm^4/uF^2/V
Intercept fitted without dipole: 0.4190 V
Intercept fitted with dipole: 0.5698 V; formula: 0.5698 V
Intercept shift fitted: 0.1508 V
Barrier read from plot, without: 0.6500 eV
Barrier read from plot, with: 0.8008 eV
Layer-thickness term in intercept: 0.0188 mV
C with dipole at -1 V: 22.993 nF/cm2
Mean depth of added charge at -1 V: 448.99 nm
Depth from capacitance at -1 V: 448.99 nm
Thick layer: 20 nm; slope: -1204.99 cm^4/uF^2/V
Thick layer: intercept 0.6168 V; thickness term 47.05 mV
Graded doping, local slope change at -0.5 V: -2.56 %
Interface-state density: 1.0e+13 cm^-2 eV^-1
State capacitance Cs: 1.602 uF/cm2
Slope ratio with states, fitted: 0.8065
Slope ratio with states, thin-layer formula: 0.8056
Apparent donor density with states: 1.240e+16 cm^-3
Intercept with states: 0.7081 V
Surface hole density with dipole: 1.17e+14 cm^-3
Largest field in silicon at -4 V: 0.119 MV/cm
Breakdown field (rough input): 0.4 MV/cm
Tunnelling energy E00: 1.06 meV
Image-force lowering at 0 V, no dipole: 21.0 meV
Degeneracy correction to xi: 3.3 uV
Neutral donors in bulk (45 meV level): 0.41 %
Leakage/capacitive current, 1 MHz, 0 V, no dipole: 0.037 (ratio)
Intercept change for 10 K warming: -9.02 mV
Patchy dipole, half area +50 mV, half -50 mV:
  slope change 0.057 %, intercept change -2.56 mV
OK
```
